\section*{Delayed Return of a Perpendicular Macrospin under a Linear Current Ramp}

\section{A growth rate that passes through zero}

Consider a magnetic moment tilted by a very small angle $\theta$ from its easy axis. Without current, damping makes the tilt decay at a rate $\Gamma$. A current that feeds in spin of the right sign weakens this decay, and at a current $I_c$ it cancels it. Suppose the net rate is linear in the current:
\begin{equation}
\frac{d\theta}{dt}=\Gamma\left(\frac{I}{I_c}-1\right)\theta .
\label{eq:simple}
\end{equation}
Under a constant current the tilt decays for $I<I_c$ and grows for $I>I_c$, so $I_c$ is the static threshold.

Now let the current rise linearly from zero and reach the threshold at time $T$. With $s=t/T$ we have $I/I_c=s$, so $s$ is both the scaled time and the scaled current. Dividing \eqref{eq:simple} by $\theta$ and integrating from $s=0$, where $\theta=\theta_0$, gives
\begin{equation}
\ln\frac{\theta(s)}{\theta_0}=\kappa\int_0^s(s'-1)\,ds'
=\frac{\kappa}{2}\,s(s-2),\qquad \kappa=\Gamma T .
\label{eq:parabola}
\end{equation}
The right-hand side is negative for $0<s<2$ and vanishes at $s=2$. The tilt therefore stays below its original size until the current reaches $2I_c$.

The integrand in \eqref{eq:parabola} is a straight line. Between $s=0$ and $s=1$ it encloses a triangle of area $1/2$ below the axis, which is the accumulated loss. Between $s=1$ and $s=2$ it encloses an equal triangle above the axis, which is the gain that repays it. At the static threshold the tilt has only stopped shrinking, and it is then at its smallest:
\begin{equation}
\theta_{\min}=\theta_0\,e^{-\kappa/2}.
\label{eq:min}
\end{equation}
A slower ramp (larger $T$) deepens this minimum but leaves the return at $s=2$, because $\kappa$ multiplies loss and gain alike.

It remains to derive \eqref{eq:simple} from the motion of the spin, to find what a finite angle changes, and to see when noise spoils the result.

\section{From the vector equation to the polar angle}

Atomic units, $\hbar=e=m_e=1$, are used in the algebra. The magnet is a single rigid spin of magnitude $S$. Its magnetic moment points along the unit vector $\mathbf m$, opposite to the spin because the electron's charge is negative, and $m_z=\cos\theta$. Its anisotropy energy is $E\sin^2\theta=E(1-m_z^2)$, so $E$ is the barrier between the two easy directions. If $\gamma>0$ is the magnitude of the gyromagnetic ratio, the moment has magnitude $\gamma S$ and the effective field is
\begin{equation}
\mathbf B=-\frac{1}{\gamma S}\frac{\partial}{\partial\mathbf m}E(1-m_z^2)
=\frac{2E}{\gamma S}\,m_z\,\hat{\mathbf z}.
\end{equation}
The precession term $-\gamma\,\mathbf m\times\mathbf B$ is then $-\omega\cos\theta\;\mathbf m\times\hat{\mathbf z}$ with $\omega=2E/S$.

The current is polarized along the easy axis. Each electron is assumed to give up the part of its spin transverse to $\mathbf m$, which is $\tfrac12\sin\theta$ for full polarization. With an efficiency $\eta$ that allows for incomplete polarization, the torque per unit spin is $a\sin\theta$, where
\begin{equation}
a=\frac{\eta I}{2S}.
\label{eq:a}
\end{equation}
For now $\eta$ is independent of angle. Positive $I$ denotes the direction of current that drives $\mathbf m$ away from $+\hat{\mathbf z}$. With Gilbert damping $\alpha$ the equation of motion is
\begin{equation}
\dot{\mathbf m}=\mathbf N+\alpha\,\mathbf m\times\dot{\mathbf m},\qquad
\mathbf N=-\omega\cos\theta\;\mathbf m\times\hat{\mathbf z}
+a\,\mathbf m\times(\mathbf m\times\hat{\mathbf z}).
\label{eq:llg}
\end{equation}

The velocity appears on both sides. To isolate it, take the cross product of $\mathbf m$ with \eqref{eq:llg}. Since $\mathbf m$ has fixed length, $\mathbf m\cdot\dot{\mathbf m}=0$ and $\mathbf m\times(\mathbf m\times\dot{\mathbf m})=-\dot{\mathbf m}$. Hence $\mathbf m\times\dot{\mathbf m}=\mathbf m\times\mathbf N-\alpha\dot{\mathbf m}$, and inserting this in \eqref{eq:llg} gives
\begin{equation}
(1+\alpha^2)\,\dot{\mathbf m}=\mathbf N+\alpha\,\mathbf m\times\mathbf N .
\label{eq:explicit}
\end{equation}
By the same identity, $\mathbf m\times[\mathbf m\times(\mathbf m\times\hat{\mathbf z})]=-\mathbf m\times\hat{\mathbf z}$, so
\begin{equation}
\mathbf m\times\mathbf N=-\omega\cos\theta\;\mathbf m\times(\mathbf m\times\hat{\mathbf z})
-a\,\mathbf m\times\hat{\mathbf z}.
\end{equation}
The vector $\mathbf m\times\hat{\mathbf z}$ has no $z$ component, while $\mathbf m\times(\mathbf m\times\hat{\mathbf z})=\mathbf m\cos\theta-\hat{\mathbf z}$ has the $z$ component $\cos^2\theta-1=-\sin^2\theta$. The $z$ component of \eqref{eq:explicit} is therefore
\begin{equation}
-(1+\alpha^2)\sin\theta\,\dot\theta=-(a-\alpha\omega\cos\theta)\sin^2\theta ,
\end{equation}
and division by $-\sin\theta$ leaves
\begin{equation}
(1+\alpha^2)\,\dot\theta=\sin\theta\,(a-\alpha\omega\cos\theta).
\label{eq:theta}
\end{equation}
Precession has dropped out because the magnet is symmetric about $\hat{\mathbf z}$.

For small $\theta$ the sign of the rate changes at $a=\alpha\omega$. With \eqref{eq:a} and $\omega=2E/S$ this reads $\eta I_c/(2S)=2\alpha E/S$. The spin cancels:
\begin{equation}
I_c=\frac{4\alpha E}{\eta}.
\label{eq:ic}
\end{equation}
Writing $a=\alpha\omega I/I_c$ in \eqref{eq:theta} gives
\begin{equation}
\dot\theta=\Gamma\sin\theta\left(\frac{I}{I_c}-\cos\theta\right),\qquad
\Gamma=\frac{\alpha\omega}{1+\alpha^2},
\label{eq:full}
\end{equation}
whose small-angle limit is \eqref{eq:simple}.

A current may also exert a field-like torque $-\beta a\,\mathbf m\times\hat{\mathbf z}$. It replaces $\omega\cos\theta$ by $\omega\cos\theta+\beta a$ in $\mathbf N$, and the bracket in \eqref{eq:theta} becomes $a(1-\alpha\beta)-\alpha\omega\cos\theta$. For $\alpha\beta<1$ the threshold is multiplied by $1/(1-\alpha\beta)$. With the current in units of this new threshold, the motion of $\theta$ is again \eqref{eq:full}, and the factor of two is unchanged. For $\alpha=0.1$ and $\beta=2$, the eigenvalues of the linearized vector equation put the threshold at 1.25 times its value for $\beta=0$, as the formula requires.

\section{Finite initial angle}

Let $0<\theta_0<\pi/2$. On the linear ramp \eqref{eq:full} becomes $d\theta/ds=\kappa\sin\theta\,(s-\cos\theta)$. The factor $\sin\theta$ is removed by the variable $u=\ln\tan(\theta/2)$, for which $du/d\theta=1/\sin\theta$:
\begin{equation}
\frac{du}{ds}=\kappa\,(s-\cos\theta).
\label{eq:u}
\end{equation}
Because $u$ increases with $\theta$, the angle regains $\theta_0$ when $u$ regains its initial value.

At $s=0$ the slope is $-\kappa\cos\theta_0<0$, so the angle first falls. On the other hand $\cos\theta<1$, so integrating \eqref{eq:u} from 0 to 2 gives $u(2)-u(0)>\kappa\int_0^2(s-1)\,ds=0$. By continuity there is a return at some $s_*$ between 0 and 2. It is the only one. Where $f=s-\cos\theta$ vanishes, $d\theta/ds$ vanishes too, and $df/ds=1+\sin\theta\,d\theta/ds=1$. Thus $f$ can cross zero only upwards, and hence only once: the angle falls, turns, and then rises.

Setting the integral of \eqref{eq:u} up to $s_*$ equal to zero gives
\begin{equation}
\frac{s_*^2}{2}=\int_0^{s_*}\cos\theta\,ds .
\label{eq:balance}
\end{equation}
Before the return $\theta<\theta_0$, so $\cos\theta_0<\cos\theta<1$ inside the integral. Dividing by $s_*/2$ yields
\begin{equation}
2\cos\theta_0<s_*<2 .
\label{eq:bounds}
\end{equation}
At finite angle the return thus comes before twice the threshold, since the restoring torque is weakened by $\cos\theta$. The value 2 is the limit $\theta_0\to0$.

The leading shift follows from \eqref{eq:balance}. Subtract $s_*$ from both sides and write $\delta=2-s_*$. The left side becomes $s_*(s_*-2)/2=-s_*\delta/2$, so
\begin{equation}
\delta=\frac{2}{s_*}\int_0^{s_*}(1-\cos\theta)\,ds
\simeq\int_0^2\frac{\theta^2}{2}\,ds .
\end{equation}
To leading order in $\theta_0^2$ we may insert \eqref{eq:parabola}, which gives $\theta^2=\theta_0^2e^{\kappa(s^2-2s)}$. With $x=s-1$ the exponent is $\kappa(x^2-1)$, and the integrand is even in $x$:
\begin{equation}
\delta\simeq\theta_0^2e^{-\kappa}\int_0^1e^{\kappa x^2}dx
=\theta_0^2\,\frac{D(\sqrt\kappa)}{\sqrt\kappa},\qquad
D(y)=e^{-y^2}\!\int_0^y e^{v^2}dv .
\label{eq:dawson}
\end{equation}
$D$ is the Dawson function. For a fast ramp, $\kappa\to0$, $D(y)\simeq y$ and $\delta\to\theta_0^2$. This is the small-angle form of the lower bound in \eqref{eq:bounds}, as it should be, since the angle then hardly moves before the return. For a slow ramp $D(y)\simeq1/(2y)$ and $\delta\simeq\theta_0^2/(2\kappa)$: the spin spends most of the ramp close to the axis, where the small-angle law is accurate.

\section{Other ramps}

For a general current $i(s)=I/I_c$ that starts below threshold and rises steadily, the small-angle return is fixed by $\int_0^{s_*}(i-1)\,ds=0$. In words, the average current since the start must equal the static threshold. The factor of two expresses the fact that a linear ramp from zero has an average equal to half its final value.

For $i=s^p$ with $p>0$ the condition is $s_*^{p+1}/(p+1)=s_*$, so
\begin{equation}
\frac{I_*}{I_c}=s_*^{\,p}=p+1 .
\label{eq:power}
\end{equation}
A quadratic ramp returns the angle at three times the threshold. A linear ramp that starts from $i_0<1$ has the average $(i_0+i_*)/2$, which gives $i_*=2-i_0$. The value 2 thus belongs to the linear ramp from zero: changing only its starting current, or only its power $p$, changes the result.

\section{A memory cell}

The example is a round free layer of 30 nm diameter and 1.5 nm thickness, with magnetization 1.0 MA/m, effective anisotropy field 0.50 T and damping 0.010. These are rough typical values for CoFeB/MgO cells. The spin polarization is $P=0.60$, and for a start in the parallel state the efficiency is taken as $\eta=P/(1+P^2)=0.60/1.36=0.441$.

The barrier is half the product of moment and anisotropy field, $E=1.654$ eV. Equation \eqref{eq:ic} then gives an energy $4(0.010)(1.654)/0.441=0.150$ eV. Divided by the hartree, this is a current of $5.51\times10^{-3}$ atomic units, or
\begin{equation}
I_c=36.5\ \mu\mathrm A,\qquad 2I_c=73.0\ \mu\mathrm A .
\end{equation}

The total spin is $5.72\times10^4\,\hbar$, and the decay time at zero current is $1/\Gamma=1.137$ ns. If the threshold is reached in 5.0 ns, then $\kappa=5.0/1.137=4.40$. From an initial $10^\circ$, equation \eqref{eq:min} predicts a minimum of $10^\circ\times e^{-2.20}=1.11^\circ$. Runge--Kutta integration of the vector equation \eqref{eq:llg} gives $1.12^\circ$.

The same integration gives these return currents, in units of the static threshold:
\begin{center}
\begin{tabular}{lc}
Start and ramp & $I_*/I_c$\\
0.01 rad, linear & 2.0000\\
0.01 rad, quadratic & 3.0000\\
$10^\circ$, linear & 1.9959\\
$40^\circ$, linear & 1.925
\end{tabular}
\end{center}
For $10^\circ$ equation \eqref{eq:dawson} also gives 1.9959. For $40^\circ$ the lower bound in \eqref{eq:bounds} is 1.532. The actual return lies much closer to 2, because the angle is well below $40^\circ$ for most of the ramp.

\section{What noise does}

The deep minimum makes the noiseless result fragile: a small random kick near $s=1$ is amplified together with what is left of the initial tilt. Let $q=\langle\theta^2\rangle$ be the mean square over many runs that start from the same angle $\theta_0$. In the small-angle regime $\theta^2$ grows at twice the rate in \eqref{eq:simple}, and white thermal noise adds to $q$ at a constant rate $R$, assumed independent of current:
\begin{equation}
\frac{dq}{dt}=2\Gamma(s-1)\,q+R .
\end{equation}
Equilibrium at zero current fixes $R$. There the energy is $E\theta^2$ and the solid angle is proportional to $\theta\,d\theta$, so the Boltzmann average is $q=k_BT_b/E\equiv1/\Delta$, where $T_b$ is the bath temperature. Stationarity requires $R=2\Gamma/\Delta$, and in scaled time
\begin{equation}
\frac{dq}{ds}=2\kappa(s-1)\,q+\frac{2\kappa}{\Delta}.
\label{eq:q}
\end{equation}
Multiplication by $e^{-\kappa(s-1)^2}$ turns this into
\begin{equation}
\frac{d}{ds}\left[q\,e^{-\kappa(s-1)^2}\right]=\frac{2\kappa}{\Delta}\,e^{-\kappa(s-1)^2}.
\end{equation}
Integrating from 0 to $s$ with $q(0)=\theta_0^2$ gives
\begin{equation}
q=e^{\kappa(s-1)^2}\left\{\theta_0^2e^{-\kappa}+\frac{\sqrt{\pi\kappa}}{\Delta}
\left[\mathrm{erf}\sqrt\kappa+\mathrm{erf}\bigl(\sqrt\kappa\,(s-1)\bigr)\right]\right\}.
\label{eq:qsol}
\end{equation}

At $s=0$ the slope in \eqref{eq:q} is $2\kappa(1/\Delta-\theta_0^2)$. The rms angle dips at all only if the initial angle exceeds the thermal one. In the example $\Delta=64.0$ at 300 K, and the equilibrium rms angle is $7.2^\circ$, so a start at $10^\circ$ does dip. Solving $q=\theta_0^2$ with \eqref{eq:qsol} gives a return at $0.66\,I_c$, below the static threshold. At finite angles the damping is weaker than the small-angle law assumes, so the actual return comes earlier still: the Fokker--Planck equation for the full angle puts it at $0.63\,I_c$. Such a return is not switching. The current weakens the net damping while the noise input stays the same, and this widens the thermal spread. When $q$ passes $\theta_0^2$ on its way up, \eqref{eq:q} must be positive, which requires $s>1-1/(\Delta\theta_0^2)=0.49$. The return at 0.66 respects this limit.

At 4 K, with all other parameters held fixed, the rms return moves up to $1.79\,I_c$. This value assumes that the layer stays at the bath temperature. The Joule warming estimated in the next section, about $6.7\,s^2$ K, exceeds 4 K near threshold. Added to $T_b$ in \eqref{eq:q}, it lowers the return to 1.66, and it holds the return near 1.72 even for a bath at zero temperature (with the room-temperature heat conductivity kept). Only in a layer without such warming does further cooling meet quantum noise. The zero-point energy $\omega/2$ of the precession mode equals $k_BT_b$ at 0.34 K, which sets a floor for the fluctuations. The spins of the arriving electrons also fluctuate. If each is absorbed independently, its two transverse components have a total variance of $1/2$, which adds to $q$ at the rate $I/(2S^2)$. The thermal rate is $2\Gamma/\Delta\simeq4\alpha k_BT_b/S$ for $\alpha^2\ll1$. At $I=2I_c=8\alpha E/\eta$ the two are equal when $k_BT_b=E/(\eta S)=\omega/(2\eta)$, or 0.76 K. At $2I_c$ this noise is thus about a fifth of the thermal noise at 4 K. Adding it to \eqref{eq:q} in proportion to the current lowers the return only from 1.79 to 1.78.

\section{The model beside a real cell}

Among the departures estimated here, noise at room temperature is by far the largest: in the small-angle estimate it moves the rms return from 2.00 to 0.66. The other effects are much smaller here. An in-plane stray field of 5 mT tilts the rest position by about $5/500=0.01$ rad. Precession about this tilted position can lift the angle above its initial value, by about $1^\circ$ at most, in the first few per cent of the ramp. The later return, beyond the static threshold, is spread over 1.97 to 2.00, depending on the initial azimuth (eight were integrated). An efficiency $P/(1+P^2\cos\theta)$ that varies with angle changes the return from 1.996 to 1.995.

Through the loss of anisotropy, heating shifts the noiseless return by about as much as the stray field does. The extra thermal noise it brings is negligible at 300 K but, as noted above, not at 4 K. A resistance--area product of $5\ \Omega\,\mu\mathrm m^2$ gives 0.52 V at $2I_c$. If the heat leaves through 20 nm of metal on each side, with the same cross-section as the cell and conductivity 20 W/(m\,K), the layer warms by about 27 K at $2I_c$. The warming scales as $I^2$, so it is a quarter of this at threshold. With a rough anisotropy loss of 0.2\% per kelvin, the anisotropy is multiplied by $1-hs^2$ with $h=0.013$. The small-angle balance $\int_0^{s_*}(s-1+hs^2)\,ds=0$ becomes $hs_*^2/3+s_*/2=1$, and the return falls to 1.97 times the cold threshold.

The voltage across 1.0 nm of MgO corresponds to 5.2 MV/cm, about half of a rough breakdown field of 10 MV/cm. The rigid-spin picture can be judged by comparing the exchange cost of a nonuniform tilt, $Ak^2$, with the anisotropy energy density $K$, where $A$ is the exchange stiffness and $k$ the wave number. In a disk of diameter $d$ with free edges the smallest nonzero value is $k=3.68/d$. At $\theta=90^\circ$ such a tilt lowers the energy if $Ak^2<K$, so uniform rotation is no longer the easiest path to reversal above $d=3.68\sqrt{A/K}$, which is 28.5 nm for $A=15$ pJ/m. The 30 nm cell lies just above this limit, and in this estimate its reversal barrier is only about 0.4\% below $E$. The estimate treats the dipolar energy as part of a uniform $K$; its change in a nonuniform tilt is left out. Near the easy axis the exchange cost has the opposite effect: it raises the threshold of the nonuniform tilt to $(1+Ak^2/K)I_c=1.90\,I_c$. During the ramp this tilt is therefore damped more strongly than the uniform one, and in this estimate the small-angle return is unaffected. The linear ramp is itself a choice. Under a rectangular pulse above the threshold the noiseless tilt grows from the start, so there is no dip and no later return, while the thermal spread of starting angles remains.
